# How much deeper each frequency decade probes border traps in SiO2

To model the frequency dispersion that border traps cause in a metal-oxide-semiconductor capacitor, one must decide how thick a layer of oxide to fill with them and how finely to divide it. Border traps are oxide defects close enough to the semiconductor to exchange electrons with it during the measurement. If one decade of frequency corresponds to 0.2 nm, a sweep from 1 MHz to 1 kHz scans only about 0.6 nm of oxide, and, as shown below, detail in the trap profile much finer than 0.2 nm cannot be read directly from it.

## The estimate on an envelope

Let $x$ be the distance of a trap from the semiconductor. Under a barrier of height $E_b$, measured from the trap level up to the oxide conduction-band edge, the electron amplitude falls as $e^{-\kappa x}$, with

$$\kappa=\frac{\sqrt{2mE_b}}{\hbar}.$$

For the free-electron mass $m_0$ and a barrier of 1 eV, $\kappa$ is about 5.123 nm⁻¹. With $m=0.42\,m_0$ and $E_b=2.7$ eV,

$$\kappa\approx5.123\sqrt{0.42\times2.7}\ \text{nm}^{-1}\approx5.46\ \text{nm}^{-1}.$$

The tunnelling rate follows the probability, which is the square of the amplitude, so the exchange time grows as $e^{2\kappa x}$ with $2\kappa=10.91$ nm⁻¹. A trap responds up to a frequency of about the inverse of its exchange time. Ten times lower frequency admits ten times longer times, and the extra depth $\Delta x$ obeys $e^{2\kappa\Delta x}=10$:

$$\Delta x=\frac{\ln10}{2\kappa}=\frac{2.303}{10.91\ \text{nm}^{-1}}=0.211\ \text{nm}.$$

This argument assumes that the prefactor of the exchange time does not depend on depth, that filling and emptying share one time constant, and that a frequency selects a depth. Each assumption can be examined.

## The exchange time from a resonance

Take one dimension, with the semiconductor at $x<0$ and a flat oxide barrier at $x>0$. Energies are counted from the semiconductor band edge, and the barrier top is at $V$. A point trap at depth $d$ has the potential $-\lambda\,\delta(x-d)$. The semiconductor mass is $m_s$.

An electron leaving the trap escapes to the left. With the time factor $e^{-iEt/\hbar}$, the wave is

$$\psi=\begin{cases}Ce^{-ikx}, & x<0\\ Ae^{\kappa x}+Be^{-\kappa x}, & 0<x<d\\ De^{-\kappa(x-d)}, & x>d\end{cases}$$

where $k=\sqrt{2m_sE}/\hbar$ and $\kappa=\sqrt{2m(V-E)}/\hbar$.

At $x=0$, both $\psi$ and $\psi'/\text{mass}$ are continuous, the latter so that current is conserved:

$$C=A+B,\qquad -\frac{ik}{m_s}C=\frac{\kappa}{m}(A-B).$$

Define $g=(k/m_s)/(\kappa/m)$. Eliminating $C$ gives $A-B=-ig(A+B)$, so $A(1+ig)=B(1-ig)$ and

$$r\equiv\frac BA=\frac{1+ig}{1-ig}.$$

At the trap, $\psi$ is continuous. Integrating the Schrödinger equation across the delta function gives

$$\psi'(d^+)-\psi'(d^-)=-2\kappa_0\psi(d),\qquad \kappa_0=\frac{m\lambda}{\hbar^2}.$$

The left side is

$$-\kappa(Ae^{\kappa d}+Be^{-\kappa d})-\kappa(Ae^{\kappa d}-Be^{-\kappa d})=-2\kappa Ae^{\kappa d}.$$

Dividing by $-2Ae^{\kappa d}$ leaves

$$\kappa=\kappa_0\left(1+r\,e^{-2\kappa d}\right).$$

For a distant trap $\kappa=\kappa_0$, so its binding energy is $E_b=\hbar^2\kappa_0^2/2m$. At finite depth, to first order in the small exponential, $\delta\kappa=\kappa_0re^{-2\kappa_0d}$, with $r$ taken at the unperturbed energy. Since $E=V-\hbar^2\kappa^2/2m$,

$$\delta E=-\frac{\hbar^2\kappa_0}{m}\,\delta\kappa=-2E_b\,r\,e^{-2\kappa_0d}.$$

Writing $r=(1+ig)^2/(1+g^2)$ shows that $\operatorname{Im}r=2g/(1+g^2)$. The imaginary part of the energy is negative, and $|\psi|^2$ decays as $e^{2\operatorname{Im}E\,t/\hbar}$. The decay rate is therefore $\Gamma/\hbar$, with

$$\Gamma=-2\operatorname{Im}E=\frac{8E_b\,g}{1+g^2}\,e^{-2\kappa_0d}.$$

From here on $\kappa$ means the unperturbed value $\kappa_0$, and $x$ is the trap depth. The lifetime is

$$\tau(x)=\frac{\hbar}{\Gamma}=\tau_0e^{2\kappa x},\qquad \tau_0=\frac{\hbar(1+g^2)}{8E_bg}.$$

The semiconductor enters through $g$, and hence through $\tau_0$, but not through the exponent. Solving the matching conditions numerically for the complex energy shows how good the first order is. For depths of 1.2, 1.8 and 2.4 nm, and for $m_s=0.33\,m_0$ and $1.0\,m_0$, moving the trap deeper by $\ln10/2\kappa$ multiplies its lifetime by 9.9986 to 10.0000.

A different geometry could give a prefactor that varies with depth. If $\tau_0\propto x^p$, then $d\ln\tau/dx=2\kappa+p/x$ and the local step is $\ln10/(2\kappa+p/x)$. For $p=1$ and $x=1.3$ nm, the added term is 0.77 nm⁻¹, or 7% of $2\kappa$. A power law thus changes the step modestly, provided that $p/x\ll2\kappa$.

## Filling and emptying

Let $f$ be the trap occupancy and $f_s$ the occupancy of semiconductor states at the same energy. Elastic tunnelling has the same rate constant $W=1/\tau$ in both directions. Capture needs a filled semiconductor state and an empty trap, and emission needs the reverse. For a single spinless level,

$$\frac{df}{dt}=W\left[f_s(1-f)-f(1-f_s)\right]=\frac{f_s-f}{\tau}.$$

The products $f_sf$ cancel, so the relaxation time does not depend on occupancy. With the circuit convention $e^{+i\omega t}$, a modulation $\delta f_s$ gives $i\omega\,\delta f=(\delta f_s-\delta f)/\tau$, or

$$\delta f=\frac{\delta f_s}{1+i\omega\tau}.$$

If the trap can hold one electron of either spin, but not two, the capture term doubles. The relaxation rate becomes $W(1+f_s)$, between $W$ and $2W$. At a given frequency this moves the probed depth further into the oxide by at most $\ln2/2\kappa=0.06$ nm. At fixed $f_s$ the shift is the same at all frequencies and leaves the step unchanged.

The elastic model also requires semiconductor states at the trap energy. It suits accumulation of an n-type semiconductor, where the Fermi level lies near or above the conduction-band edge. A trap level facing the band gap has no such states and must exchange electrons by another process.

## What a frequency selects

Let $N$ be the trap density per volume and energy, uniform in depth and over the few $k_BT$ around the Fermi level. Over this energy range $\tau$ is taken to depend on depth alone. Suppose that a small voltage $\phi$ shifts all trap levels equally relative to the Fermi level. At low frequency the charge per unit depth is $q^2N\phi\int(-\partial f_s/\partial E)\,dE=q^2N\phi$, because the integral is one. The traps then contribute, per area, the complex capacitance

$$\tilde C=q^2N\int_0^\infty\frac{dx}{1+i\omega\tau(x)}.$$

The admittance is $i\omega\tilde C$. Separating its parts gives

$$C=q^2N\int_0^\infty\frac{dx}{1+\omega^2\tau^2},\qquad \frac G\omega=q^2N\int_0^\infty\frac{\omega\tau\,dx}{1+\omega^2\tau^2}.$$

Define the probed depth by $\omega\tau(x_m)=1$:

$$x_m=\frac1{2\kappa}\ln\frac1{\omega\tau_0}.$$

With $u=2\kappa(x-x_m)$, $\omega\tau=e^u$, and the loss weight is

$$\frac{\omega\tau}{1+\omega^2\tau^2}=\frac1{e^u+e^{-u}}=\frac12\operatorname{sech}u.$$

It peaks at $u=0$, which is $x=x_m$. It falls to half its peak where $\cosh u=2$, so its full width at half maximum is

$$\frac{2\operatorname{arccosh}2}{2\kappa}=\frac{1.317}{5.456\ \text{nm}^{-1}}=0.241\ \text{nm}.$$

In the loss, each frequency thus sees a window slightly wider than the step between decades. The slope of $C$ against $\ln\omega$ has the weight $\frac12\operatorname{sech}^2u$ in size, a somewhat narrower window of 0.16 nm. Sampling at many frequencies per decade gives a smoother curve but narrows neither window.

The capacitance integral can be done in closed form. Since $dx=du/2\kappa$ and the lower limit is $u=\ln(\omega\tau_0)$,

$$C=\frac{q^2N}{2\kappa}\left[-\frac12\ln(1+e^{-2u})\right]_{\ln(\omega\tau_0)}^{\infty}=\frac{q^2N}{4\kappa}\ln\left(1+\frac1{\omega^2\tau_0^2}\right).$$

For $\omega\tau_0\ll1$ this becomes $C\approx q^2Nx_m$: the in-phase response is that of a fully active layer reaching down to $x_m$. Each lower decade adds $q^2N\Delta x$.

The loss behaves differently. When the window lies wholly inside the oxide, the lower limit can be moved to $-\infty$. Using $\int\operatorname{sech}u\,du=\pi$,

$$\frac G\omega=\frac{\pi q^2N}{4\kappa}.$$

This is independent of frequency and equals $\pi/(2\ln10)=0.68$ times the capacitance gained per decade. If the decade is centred, on a logarithmic scale, on the frequency at which the loss is read, the ratio is a poor test of uniform density, because it changes little when the density varies gently across the window. For a density falling as $e^{-x/L}$ with $L=0.5$ nm, it is still about 0.70 at 10 kHz with the slow prefactor used below. The centring matters: with the capacitance gained from 10 to 1 kHz instead, the same profile gives 0.86. A centred ratio far from 0.68 suggests a steep or sharp feature in the trap profile, or a contribution from outside this model, such as series resistance or leakage.

## Worked numbers

Take an accumulation layer with $m_s=0.33\,m_0$ and a trap level 0.05 eV above the band edge. Then

$$g=\frac{m}{m_s}\sqrt{\frac{m_sE}{mE_b}}=\frac{0.42}{0.33}\sqrt{\frac{0.33\times0.05}{0.42\times2.7}}=0.154,$$

and the formula for $\tau_0$ gives $2.0\times10^{-16}$ s. For contrast, take also a slow prefactor of $10^{-10}$ s, chosen to represent capture that is far less efficient than the ideal resonance.

At 1 kHz, $1/\omega=1.59\times10^{-4}$ s. With the slow prefactor,

$$x_m=\frac{\ln(1.59\times10^{-4}/10^{-10})}{10.91\ \text{nm}^{-1}}=1.31\ \text{nm}.$$

The same arithmetic at the other frequencies gives:

| Frequency | $x_m$, resonance | $x_m$, slow |
|---|---:|---:|
| 1 MHz | 1.88 nm | 0.68 nm |
| 100 kHz | 2.09 nm | 0.89 nm |
| 10 kHz | 2.30 nm | 1.10 nm |
| 1 kHz | 2.51 nm | 1.31 nm |

Both columns advance by 0.21 nm per decade, yet they differ by 1.20 nm, almost six steps. Frequency differences therefore give relative depths in this model, while absolute depths require independent knowledge of $\tau_0$.

For $N=10^{19}$ cm⁻³ eV⁻¹, the capacitance gained per decade is

$$(1.60\times10^{-19}\ \text{C})(10^{19}\ \text{cm}^{-3}\,\text{V}^{-1})(2.11\times10^{-8}\ \text{cm})=0.034\ \mu\text{F/cm}^2.$$

One factor of $q$ has been absorbed by expressing the energy density per eV. This capacitance is referred to the common level shift $\phi$, not to the gate voltage. It also counts every trap level in the thermal window around the Fermi level. With the Fermi level only 0.05 eV above the edge of a bulk-like band, about 13% of that window faces the band gap at 300 K, and 21% at 448 K; those levels take no part in elastic exchange, and the capacitance is lower by about that fraction. In a real accumulation layer the reduction can be much larger, because confinement lifts the lowest electron state above the band edge. For 4H-SiC at an oxide field of 2 MV/cm and 300 K, a self-consistent effective-mass estimate puts the Fermi level about 0.03 eV below that state, which leaves roughly three quarters of the window without semiconductor states. The estimate uses three valleys, a mass of $0.33\,m_0$ along the $c$ axis and $0.42\,m_0$ in the plane; doping between $10^{16}$ and $10^{17}$ cm⁻³ changes it by about 0.001 eV. The lowest state then lies about 0.18 eV above the band edge at the interface, so the level 0.05 eV above the edge used for $\tau_0$ belongs to the bulk-like model only. The levels that do exchange electrons see a barrier of about 2.5 to 2.6 eV and a flat-barrier step near 0.22 nm. For the chosen $N$, the value of 0.034 µF/cm² is therefore an upper limit.

## Where the step changes

**Barrier and mass.** Since $\Delta x\propto(mE_b)^{-1/2}$, barriers of 2.6 and 2.8 eV give 0.215 and 0.207 nm. At the original barrier, masses of 0.37 and $0.47\,m_0$ give 0.22 and 0.20 nm. A two-band oxide, whose $\kappa$ vanishes at both edges of a gap $E_g$, replaces $E_b$ by $E_b(1-E_b/E_g)$ in the simplest form. With $E_g=9$ eV and the same mass, the step becomes 0.25 nm. A mass obtained by fitting a parabolic model should not be carried over unchanged, so this value measures sensitivity and is not a correction.

**Oxide field.** In n-type accumulation the oxide band edge falls away from the semiconductor. For slowly varying $\kappa$, the exponent $2\kappa x$ is replaced by

$$2\int_0^x\kappa\sqrt{1-\frac{qFx'}{E_b}}\,dx'=\frac{4\kappa E_b}{3qF}\left[1-\left(1-\frac{qFx}{E_b}\right)^{3/2}\right].$$

Setting this equal to $\ln(1/\omega\tau_0)$ and solving for $x$, with $\tau_0$ held fixed, gives the probed depth. At 2 MV/cm, which is 0.2 V/nm, the step from 10 to 1 kHz is 0.234 nm for the resonance prefactor and 0.221 nm for the slow one. Letting the prefactor follow the local barrier lowers both by about 1%. The deeper traps see the lower barrier and hence the larger step. The oxide band edge reaches the trap energy only at $2.7/0.2=13.5$ nm, well beyond the probed depths.

**Unequal driving.** The field modulation in the oxide is $C_s\,\delta\psi_s/\varepsilon$, where $\delta\psi_s$ is the surface-potential modulation, $C_s$ the semiconductor capacitance and $\varepsilon$ the oxide permittivity; trap charge is neglected here. A trap at $x$ is thus driven by $\delta\psi_s(1+C_sx/\varepsilon)$. For $C_s=1$ µF/cm², a value for weak accumulation, $\varepsilon/C_s=3.45$ nm. The loss scales as the square of the drive, so at 1.31 nm it is about 1.9 times what equal driving would give. The centroid of the weighted window, found by numerical summation for the slow prefactor, still moves by 0.211 nm from 10 to 1 kHz. In strong accumulation, as at 2 MV/cm, $C_s$ is several µF/cm². For 5 µF/cm² the loss factor grows to about 8, while the centroid step is still 0.209 nm. Driving therefore matters much more for the inferred density than for the step.

## Comparison with a real interface

The parameters are rough values for SiO2 on n-type 4H-SiC in accumulation. The assumption most likely to fail there is elasticity, because a defect that captures an electron can also rearrange its surroundings. If this multiplies the exchange time by $e^{E_a/k_BT}$, with other factors fixed, the probed depth becomes shallower by $E_a/(2\kappa k_BT)$. For $E_a=0.3$ eV this is 1.06 nm at 300 K and 0.71 nm at 448 K. Subtracted from the slow-prefactor depth at 1 MHz, the 300 K shift gives a negative number: even a trap at the interface would be too slow to reach $\omega\tau=1$.

One common $E_a$ leaves the step intact, but a spread does not. A decade in time also corresponds to $k_BT\ln10$ of activation energy, or 0.060 eV at 300 K and 0.089 eV at 448 K. Traps at one depth, uniformly spread in $E_a$, therefore imitate traps uniformly spread in depth. Temperature can separate these two limiting cases if the trap densities and the driving stay fixed: the capacitance gained per decade rises by a factor $448/300=1.49$ in the first case. In the elastic case, lowering the barrier by $k_BT$ at 448 K, as a measure of the carriers' thermal energy, raises the step only to 0.213 nm, while the growing share of trap levels without semiconductor states lowers the capacitance gained per decade.

The second uncertain assumption concerns momentum. The conduction-band minima of 4H-SiC lie at a large wave vector in the basal plane, $2\pi/(\sqrt3a)\approx12$ nm⁻¹ for a lattice constant $a\approx0.31$ nm. The model assumes that disorder at the interface relaxes this momentum. If it were fully conserved across a basal-plane interface, the parabolic oxide band would give a decay constant $\sqrt{\kappa^2+k_\parallel^2}$ and a step of 0.09 nm. The transverse energy $\hbar^2k_\parallel^2/2m$ would then be about 12.6 eV, more than the oxide gap, so this number lies outside the range of the parabolic model and is not an estimate for real SiO2.

The envelope result and the controlled result are the same 0.21 nm, because the prefactor cancels between two frequencies. The derivation adds the limits of its use. For elastic exchange with relaxed momentum and a nearly flat barrier, 0.2 nm per decade is a sound conversion from frequency to depth. As the layer thickness in a trap model it is coarse: with one trap depth per layer, layers of 0.2 nm reproduce the loss of a uniform density to about 5%, but the local slope of capacitance against the logarithm of frequency only to about 20%. With layers of 0.1 nm both errors are below 1%. The conversion does not by itself fix where the trap layer begins, nor does it show that a measured dispersion comes from tunnelling.
